\section*{Maxwell-Wagner Charging of a Two-Layer Leaky GaN Buffer}

\section{Form of the answer}

A GaN buffer lies between a two-dimensional electron gas (2DEG) and a conducting substrate. Layer 1 touches the 2DEG and layer 2 touches the substrate. Layer $i$ has permittivity $\varepsilon_i$, conductivity $\sigma_i$ and thickness $d_i$. When a voltage is applied, the layers at first divide it as capacitors and finally as resistors. The change from one division to the other charges their interface, with a time constant $\tau$.

If both layers are linear, $\tau$ cannot depend on the voltage. It is built from $\varepsilon_i$, $\sigma_i$ and $d_i$ alone. The ratio $\varepsilon/\sigma$ is a time, and a length can enter only through a ratio of lengths, so
\begin{equation}
\tau=\frac{\varepsilon_1}{\sigma_1}\,
f\!\left(\frac{\varepsilon_2}{\varepsilon_1},\frac{\sigma_2}{\sigma_1},\frac{d_2}{d_1}\right).
\end{equation}
Scaling both thicknesses by the same factor therefore leaves $\tau$ unchanged.

The function $f$ follows from the fact that the interface is a single node between two contacts at fixed potentials. Define the capacitance and conductance per area,
\begin{equation}
C_i=\frac{\varepsilon_i}{d_i},\qquad G_i=\frac{\sigma_i}{d_i}.
\end{equation}
Raising the node potential by $\delta\phi$ requires a charge $(C_1+C_2)\delta\phi$ and drives an extra current $(G_1+G_2)\delta\phi$ out of the node. The ratio of charge to current is the relaxation time:
\begin{equation}
\tau=\frac{C_1+C_2}{G_1+G_2}
=\frac{\varepsilon_1d_2+\varepsilon_2d_1}{\sigma_1d_2+\sigma_2d_1}.
\label{tau}
\end{equation}
The second form results from multiplying numerator and denominator by $d_1d_2$.

Mirror symmetry restricts the final charge $Q_\infty$ as well. Reflecting the stack exchanges the layer labels and reverses the voltage, but leaves the charge unchanged. Since $Q_\infty$ is linear in the voltage, it must change sign when the labels are exchanged at fixed voltage. Identical layers therefore store no interface charge. The field equations below confirm $\tau$ and supply the amplitude.

\section{Model and field equations}

The coordinate $x$ points from the 2DEG to the substrate, and fields and current densities are positive in that direction. The 2DEG is at zero potential. At $t=0$ the substrate is switched to $-V$, with $V>0$. The problem is one-dimensional, the layers are uniform, and the current is ohmic drift, $J=\sigma E$, without diffusion. Both outer contacts exchange carriers freely with the buffer. There is no excess charge initially, and the 2DEG remains conducting throughout.

Inside a uniform layer, Gauss's law is $\varepsilon\,\partial E/\partial x=\rho$ and charge conservation is $\partial\rho/\partial t=-\partial J/\partial x$. Hence
\begin{equation}
\frac{\partial\rho}{\partial t}
=-\sigma\frac{\partial E}{\partial x}
=-\frac{\sigma}{\varepsilon}\rho .
\end{equation}
A bulk charge density that starts at zero stays zero. Each field is then uniform within its layer, and excess charge collects at the interface, with density $Q$ per area. This $Q$ counts free and trapped charge together. The model does not resolve capture and emission; traps enter through the effective $\varepsilon_i$ and $\sigma_i$.

Let $U_i=E_id_i$ be the voltage drop across layer $i$. The voltage condition and Gauss's law at the interface are
\begin{align}
U_1+U_2&=V, \label{volt}\\
\varepsilon_2E_2-\varepsilon_1E_1=C_2U_2-C_1U_1&=Q. \label{gauss}
\end{align}
Inserting $U_2=V-U_1$ into \eqref{gauss} gives $C_2V-(C_1+C_2)U_1=Q$. Solving for $U_1$ and then using \eqref{volt},
\begin{equation}
U_1=\frac{C_2V-Q}{C_1+C_2},\qquad
U_2=\frac{C_1V+Q}{C_1+C_2}.
\label{drops}
\end{equation}
Positive interface charge lowers the field above it and raises the field below it, as the signs require.

\section{Charging law}

Current enters the interface through layer 1 and leaves through layer 2, so
\begin{equation}
\frac{dQ}{dt}=\sigma_1E_1-\sigma_2E_2=G_1U_1-G_2U_2 .
\end{equation}
Substituting \eqref{drops} and collecting the terms in $V$ and $Q$,
\begin{align}
\frac{dQ}{dt}
&=\frac{G_1(C_2V-Q)-G_2(C_1V+Q)}{C_1+C_2}\nonumber\\
&=\frac{(C_2G_1-C_1G_2)V}{C_1+C_2}
-\frac{G_1+G_2}{C_1+C_2}\,Q .
\label{ode}
\end{align}
The coefficient of $-Q$ is $1/\tau$, in agreement with \eqref{tau}. Setting the derivative to zero gives
\begin{equation}
Q_\infty=V\frac{C_2G_1-C_1G_2}{G_1+G_2}
=V\frac{\varepsilon_2\sigma_1-\varepsilon_1\sigma_2}
{\sigma_1d_2+\sigma_2d_1}.
\label{qinf}
\end{equation}
Equation \eqref{ode} now reads $dQ/dt=(Q_\infty-Q)/\tau$. The difference $Q-Q_\infty$ decays as $e^{-t/\tau}$ from its initial value $-Q_\infty$, so
\begin{equation}
Q(t)=Q_\infty\left(1-e^{-t/\tau}\right).
\label{charge}
\end{equation}

With $\tau_i=\varepsilon_i/\sigma_i=C_i/G_i$, the time constant can be written
\begin{equation}
\tau=\frac{G_1\tau_1+G_2\tau_2}{G_1+G_2},
\end{equation}
a weighted mean that lies between the two dielectric relaxation times. For nonzero conductivities, $\varepsilon_2\sigma_1-\varepsilon_1\sigma_2=\sigma_1\sigma_2(\tau_2-\tau_1)$. Thus, for $V>0$, a slower upper layer ($\tau_1>\tau_2$) stores negative charge: the lower layer brings electrons up from the substrate, or removes positive charge, faster than the upper layer can compensate. An upper layer with the shorter relaxation time, $\tau_1<\tau_2$, stores positive charge; the conductivities alone do not decide the sign. Equal times give none, even if the layers differ in other respects.

Two blocking limits are useful. If $\sigma_1\to0$ while $\sigma_2$ stays finite,
\begin{equation}
\tau\to\frac{C_1+C_2}{G_2},\qquad Q_\infty\to-C_1V .
\end{equation}
Layer 2 charges the interface until its own field vanishes and layer 1 carries the whole voltage. If instead $\sigma_2\to0$,
\begin{equation}
\tau\to\frac{C_1+C_2}{G_1},\qquad Q_\infty\to+C_2V .
\end{equation}
The voltage then falls entirely across layer 2. In both limits the time involves both capacitances, although only one layer conducts.

\section{Terminal current}

The measurable current density is the sum of conduction and displacement currents. In layer 1 it is
\begin{equation}
J=G_1U_1+C_1\frac{dU_1}{dt}.
\end{equation}
After the step $V$ is constant. From \eqref{drops}, the transient part of $U_1$ is $-(Q-Q_\infty)/(C_1+C_2)=Q_\infty e^{-t/\tau}/(C_1+C_2)$. Its time derivative brings a factor $-1/\tau$, so the transient current is
\begin{equation}
J-J_\infty=\left(G_1-\frac{C_1}{\tau}\right)
\frac{Q_\infty e^{-t/\tau}}{C_1+C_2}.
\end{equation}
The bracket simplifies with \eqref{tau}:
\begin{equation}
G_1-C_1\frac{G_1+G_2}{C_1+C_2}
=\frac{C_2G_1-C_1G_2}{C_1+C_2}.
\end{equation}
Inserting \eqref{qinf} makes the numerator a square:
\begin{equation}
J(t)=\frac{G_1G_2}{G_1+G_2}V
+\frac{(C_2G_1-C_1G_2)^2\,V}{(C_1+C_2)^2(G_1+G_2)}\,e^{-t/\tau}.
\label{current}
\end{equation}
The first term is $J_\infty$, the current through two conductances in series. The impulse that charges the geometric capacitance at $t=0$ is excluded. For $V>0$ the transient is never negative, whichever sign $Q$ has, so its sign does not distinguish electron storage from positive charge storage.

\section{Current collapse and recovery}

The 2DEG density does carry the sign. Let the charge above the 2DEG be fixed, as in an ungated region with frozen surface charge, and neglect the small potential change within the 2DEG itself. Gauss's law across the 2DEG then gives $-q\,\Delta n=\varepsilon_1E_1$, where $q>0$ is the elementary charge. With \eqref{drops},
\begin{equation}
\Delta n=-\frac{C_1U_1}{q}
=-\frac{C_1C_2}{C_1+C_2}\frac{V}{q}
+\frac{C_1}{C_1+C_2}\frac{Q}{q}.
\label{dn}
\end{equation}
The first term is direct back-gating through the series capacitance. The second is the image of the stored charge.

When the bias returns to zero after a stress time $t_s$, the first term disappears at once. Equation \eqref{ode} with $V=0$ is $dQ/dt=-Q/\tau$, so
\begin{equation}
\Delta n(t)=\frac{C_1}{C_1+C_2}\frac{Q(t_s)}{q}
e^{-(t-t_s)/\tau},\qquad t>t_s .
\label{recovery}
\end{equation}
Negative $Q$ leaves the 2DEG partly depleted after the stress has ended. This is one buffer-related route to current collapse; surface and barrier trapping, hot-electron capture and junction-limited buffer charging, which also cause collapse in real devices, are outside the model. At constant mobility the sheet resistance is multiplied by $n_0/(n_0+\Delta n)$, where $n_0$ is the unstressed density. The result requires $n_0+\Delta n>0$; a fully depleted 2DEG is no longer the equipotential contact assumed here.

In this model $Q$ and $\Delta n$ follow the same time constant during stress and recovery at a given temperature. The sheet resistance is not linear in $\Delta n$, so exponentials fitted directly to a resistance transient can give different times for the two stages. The resistance should first be converted to $\Delta n$. Time constants that still differ point to something outside the model, such as field-dependent conduction, a rectifying contact, self-heating or separate capture and emission kinetics.

\section{Worked example}

The following are round model parameters, not data for a particular wafer: relative permittivities 9 and 10, thicknesses $d_1=1\,\mu$m and $d_2=3\,\mu$m, conductivities $\sigma_1=10^{-12}$ and $\sigma_2=10^{-11}$ S/m at 300 K, $V=50$ V, and $n_0=8\times10^{12}$ cm$^{-2}$. The stress lasts 20 s. The capacitances per area are $C_1=7.969\times10^{-5}$ and $C_2=2.951\times10^{-5}$ F/m$^2$; the conductances are $G_1=1.000\times10^{-6}$ and $G_2=3.333\times10^{-6}$ S/m$^2$. Thus
\begin{equation}
\tau=\frac{(7.969+2.951)\times10^{-5}}
{(1.000+3.333)\times10^{-6}}\ \mathrm{s}=25.2\ \mathrm{s}.
\end{equation}
This lies between $\tau_1=79.7$ s and $\tau_2=8.85$ s. Multiplying the series resistance by the series capacitance would give 28.0 s, which is not the relaxation time of the node. Blocking layer 1 completely would lengthen $\tau$ to 32.8 s.

The field in layer 1 rises from 13.5 to 38.5 MV/m as the charge builds up, while that in layer 2 falls from 12.2 to 3.85 MV/m. The ohmic assumption must hold over these ranges. With contacts that supply carriers freely, it also requires the density of carriers taking part in conduction to be much larger than the injected density, whose scale in layer 1 is $\varepsilon_1E_1/(qd_1)\approx1.9\times10^{16}$ cm$^{-3}$ at the final field. For the chosen $\sigma_1$ this means an effective mobility well below $3\times10^{-16}$ m$^2$/(V\,s), a value reached only by hopping or strongly trapped carriers. Such conduction is itself usually field dependent at these fields: at 38.5 MV/m the Poole--Frenkel lowering $\sqrt{qE_1/(\pi\varepsilon_1)}$ of a charged trap is 0.16 eV, about $6k_BT$ at 300 K, and a hop of 5 nm gains about 0.19 eV. The numbers below therefore illustrate the linear model; in a real buffer at this voltage both $\tau$ and $Q_\infty$ can differ from them substantially, and stress and recovery need not share one time constant. Ordinary band carriers would be far too few, and the injected space charge would then make the current nonlinear in the voltage. The final charge is $Q_\infty=-2.72$ mC/m$^2$, or $-1.70\times10^{12}$ elementary charges per cm$^2$. After 20 s,
\begin{equation}
Q=-2.724\left(1-e^{-20/25.2}\right)\ \mathrm{mC/m^2}
=-1.49\ \mathrm{mC/m^2}.
\end{equation}
The terminal current density, without the initial impulse, starts at 92.4 and tends to 38.5 $\mu$A/m$^2$.

At the end of stress $\Delta n=-1.35\times10^{12}$ cm$^{-2}$. Direct back-gating contributes $-0.67\times10^{12}$ and vanishes with the bias. The stored charge, multiplied by the image fraction $C_1/(C_1+C_2)=0.730$, leaves $-0.68\times10^{12}$ cm$^{-2}$. The resistance just after bias removal is therefore larger by the factor
\begin{equation}
\frac{8}{8-0.680}=1.093,
\end{equation}
a rise of 9.3\% relative to the unstressed value. After 30 s of recovery the density deficit has been multiplied by $e^{-30/25.2}=0.304$, which leaves $0.207\times10^{12}$ cm$^{-2}$, and the rise is 2.7\%. Decay to 1\% of the charge present at bias removal takes $\tau\ln100=116$ s.

\section{Temperature dependence}

Let $\sigma_i\propto e^{-\beta A_i}$, with $\beta=1/(k_BT)$ and activation energies $A_i$, and let the permittivities be constant. Since $\ln\tau=\ln(C_1+C_2)-\ln(G_1+G_2)$ and $dG_i/d\beta=-A_iG_i$, the local slope of an Arrhenius plot is
\begin{equation}
A_{\rm app}=\frac{d\ln\tau}{d\beta}
=w_1A_1+w_2A_2,\qquad
w_i=\frac{G_i}{G_1+G_2}.
\label{app}
\end{equation}
It is a conductance-weighted mean, and need not equal the energy of any single trap or layer. The weights vary with temperature. Because $G_2/G_1\propto e^{\beta(A_1-A_2)}$, differentiating $w_1=(1+G_2/G_1)^{-1}$ gives $dw_1/d\beta=-w_1w_2(A_1-A_2)$, and hence
\begin{equation}
\frac{dA_{\rm app}}{d\beta}=-w_1w_2(A_1-A_2)^2\le0 .
\end{equation}
The apparent energy grows on heating unless $A_1=A_2$ or one layer carries all the weight.

For $A_1=0.8$ and $A_2=0.6$ eV, the example has $w_1=1.000/4.333=0.231$ at 300 K and $A_{\rm app}=0.646$ eV. At 400 K, $A_{\rm app}=0.735$ eV, so $w_1=(0.735-0.6)/0.2=0.675$. The time constant has fallen to 0.032 s.

The amplitude changes too. Equation \eqref{qinf} can be written $Q_\infty=V(w_1C_2-w_2C_1)$, which at 400 K gives
\begin{equation}
50\,(0.675\times2.951-0.325\times7.969)\times10^{-5}\
\mathrm{C/m^2}\approx-0.30\ \mathrm{mC/m^2}.
\end{equation}
This is about one ninth of the 300 K value, because the conductivity of the more strongly activated upper layer has risen from 0.1 to $(0.675/0.325)(d_1/d_2)=0.69$ of that of the lower one. In this model further heating reverses the sign of the charge once $\sigma_1/\sigma_2$ exceeds $\varepsilon_1/\varepsilon_2=0.9$. A collapse signal that vanishes on heating may thus reflect a smaller amplitude as well as a faster recovery.

\section{Use in simulation and parameter extraction}

For a voltage $V_k$ held constant during a time step $\Delta t$, equation \eqref{ode} integrates to
\begin{equation}
Q_{k+1}=Q_k+\left[Q_\infty(V_k)-Q_k\right]
\left(1-e^{-\Delta t/\tau}\right).
\end{equation}
This update has no time-discretization error for piecewise constant voltage and temperature. If $\Delta t\ll\tau$, the last bracket should be evaluated as $-\mathrm{expm1}(-\Delta t/\tau)$ to avoid cancellation. For periodic switching between $V$ and zero with on-fraction $D$, average $\tau\,dQ/dt=Q_\infty(V(t))-Q$ over one period of the settled cycle. The left side averages to zero, so the mean charge is $DQ_\infty(V)$, whatever the period.

The time constant alone gives only the sum $G_1+G_2$. The final charge separates the two terms. Substituting $G_2=(C_1+C_2)/\tau-G_1$ into \eqref{qinf} gives $(C_1+C_2)G_1=(G_1+G_2)(C_1+Q_\infty/V)$, and therefore
\begin{equation}
G_1=\frac{C_1+Q_\infty/V}{\tau},\qquad
G_2=\frac{C_2-Q_\infty/V}{\tau}.
\end{equation}
In the example $Q_\infty/V=-5.45\times10^{-5}$ F/m$^2$, which returns $G_1=2.52\times10^{-5}/25.2=1.00\times10^{-6}$ S/m$^2$. Experimentally, $Q_\infty$ follows from \eqref{recovery} after a stress much longer than $\tau$. A negative extracted conductance shows that the data or the assumed capacitances are inconsistent with the model.

\section{Numerical checks and limits of validity}

The charging law was tested against a solution of Gauss's law and continuity on many cells, in which charge may collect at any cell boundary. For slow, leaky, blocking and matched upper layers, the calculation reproduced the interface charge, terminal current and 2DEG response, with negligible charge elsewhere. Its relaxation spectrum contains the bulk rates $\sigma_i/\varepsilon_i$ as well as $1/\tau$, but a voltage step on initially uncharged uniform layers does not excite the bulk modes. The apparent activation energies were tested by finite differences of the computed interface times.

The sharp boundary is an idealization. Replacing it in the example by a 20 nm linear grading of $\varepsilon$ and $\sigma$ changes the total stored charge after 20 s by 0.06\% relative to the sharp-interface value. This figure applies to that grading and those parameters. A broad transition, or more than two distinct layers, generally introduces several relaxation times.

The single exponential also fails when $\sigma_i$ depends on field or on trap occupation, when a junction limits the contact current, or when lateral potential differences make the one-dimensional column inadequate. Under drain bias the vertical voltage varies along the channel; treating each position as an independent column is justified only if lateral buffer currents are negligible. The numerical output lists the model parameters and the main results.

\section*{Calculated quantities}
\begin{verbatim}
Relative permittivity, layer 1: 9
Relative permittivity, layer 2: 10
Conductivity, layer 1 at 300 K: 1e-12 S/m
Conductivity, layer 2 at 300 K: 1e-11 S/m
Thickness, layer 1: 1 um
Thickness, layer 2: 3 um
Voltage across buffer: 50 V
Stress time: 20 s
Recovery time: 30 s
Initial 2DEG density: 8e+12 cm^-2
Capacitance per area, layer 1: 7.969e-05 F/m^2
Capacitance per area, layer 2: 2.951e-05 F/m^2
Conductance per area, layer 1: 1e-06 S/m^2
Conductance per area, layer 2: 3.333e-06 S/m^2
Dielectric relaxation time, layer 1: 79.69 s
Dielectric relaxation time, layer 2: 8.854 s
Maxwell-Wagner time, formula: 25.2 s
Maxwell-Wagner time, cell model: 25.2 s
Series R times series C (wrong time): 28 s
Time with blocking layer 1: 32.76 s
Field in layer 1 just after step: 13.51 MV/m
Field in layer 2 just after step: 12.16 MV/m
Final field in layer 1: 38.46 MV/m
Final field in layer 2: 3.846 MV/m
Final interface charge: -2.724 mC/m^2
Final interface charge / q: -1.7e+12 cm^-2
Interface charge after stress: -1.492 mC/m^2
Charge change from 20 nm grading: 0.059 %
Current density just after step: 92.4 uA/m^2
Final current density: 38.46 uA/m^2
2DEG change just after step: -6.721e+11 cm^-2
2DEG change at end of stress: -1.352e+12 cm^-2
Image fraction C1/(C1+C2): 0.7297
2DEG change just after bias removal: -6.797e+11 cm^-2
2DEG change after recovery time: -2.067e+11 cm^-2
Resistance rise just after removal: 9.286 %
Resistance rise after recovery time: 2.652 %
Time until 1 % of charge remains: 116.1 s
Activation energy, layer 1: 0.8 eV
Activation energy, layer 2: 0.6 eV
Apparent activation energy at 300 K: 0.6462 eV
Apparent activation energy at 400 K: 0.735 eV
Maxwell-Wagner time at 400 K: 0.03218 s
\end{verbatim}
